# Why Cr(CO)6 dissociates from a charge-transfer state: a curve-crossing model: a program that tests the result

```python
"""Photodissociation of Cr(CO)6 in a two-state diabatic model.

Result under test: a molecule excited to a bound charge-transfer (CT) state
dissociates within about one Cr-C vibration if a repulsive ligand-field (LF)
state, higher at equilibrium, crosses it near the vertical CT energy and the
coupling is strong enough. The crossing, not the vertical order, decides.

x: stretch of one Cr-CO bond (angstrom); energies in eV; times in fs.
V_CT = floor + D*(1-exp(-a*(x-d)))**2;  V_LF = A + B*exp(-beta*x)
W = lam*x*exp(-x**2/ell**2): coupling, zero at the octahedral geometry.
All model parameters are rough values in the regime of Cr(CO)6.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HBAR = const.hbar / const.e * 1e15
MASS_UNIT = const.atomic_mass * 1e10 / const.e
m_co = 12.011 + 15.999
m_rest = 51.996 + 5 * m_co
mu_u = m_co * m_rest / (m_co + m_rest)
mu = mu_u * MASS_UNIT

E_CT, E_LF, A_LF = 4.4, 4.9, 3.5
B_LF, beta = E_LF - A_LF, 2.0
k_bond, D_CT, d_CT = 13.0, 1.5, 0.08
lam0, ell = 1.0, 0.5
x_free, t_end, dt = 1.0, 200.0, 0.1
a_CT = np.sqrt(k_bond / (2 * D_CT))
relax = D_CT * (1 - np.exp(a_CT * d_CT))**2
floor_CT = E_CT - relax
omega = np.sqrt(k_bond / mu)
period = 2 * np.pi / omega
width = np.sqrt(HBAR / (2 * mu * omega))


def v_ct(x):
    return floor_CT + D_CT * (1 - np.exp(-a_CT * (x - d_CT)))**2


def v_lf(x):
    return A_LF + B_LF * np.exp(-beta * x)


def coupling(x, lam=lam0):
    return lam * x * np.exp(-(x / ell)**2)


def lower(x, lam=lam0):
    half = (v_ct(x) - v_lf(x)) / 2
    return (v_ct(x) + v_lf(x)) / 2 - np.hypot(half, coupling(x, lam))


# Symmetry: the 48 octahedral operations as signed permutation matrices
ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        ops.append(np.diag(signs) @ np.eye(3)[list(perm)])
ops = np.array(ops)
tr = np.trace(ops, axis1=1, axis2=2)
det = np.rint(np.linalg.det(ops))
tr_sq = np.array([np.trace(m @ m) for m in ops])
tr_abs = np.trace(np.abs(ops), axis1=1, axis2=2)
T1u, T1g = tr, tr * det
T2g = (tr**2 + tr_sq) / 2 - tr_abs
T2u = T2g * det
one_bond = ops[:, 2, 2] == 1
trans_pair = np.abs(ops[:, 2, 2]) == 1
common = {}
for name, subset in (("Oh", np.ones(48, bool)), ("D4h", trans_pair),
                     ("C4v", one_bond)):
    common[name] = [np.mean((ct * lf)[subset])
                    for ct in (T1u, T2u) for lf in (T1g, T2g)]
assert np.allclose(common["Oh"], 0) and np.allclose(common["D4h"], 0)
assert min(common["C4v"]) > 0.99
assert np.isclose(np.mean(T1u * T1g * T1u), 1)

# Antibonding d(z2) level from a full metal + six sigma-donor matrix
dirs = np.vstack([np.eye(3), -np.eye(3)])
X, Y, Z = dirs.T
angular = np.array([(3 * Z**2 - 1) / 2, np.sqrt(3) / 2 * (X**2 - Y**2),
                    np.sqrt(3) * X * Y, np.sqrt(3) * X * Z,
                    np.sqrt(3) * Y * Z])
donor_depth, hop = 10.0, 0.5
e_sigma = hop**2 / donor_depth
z2_shift = []
for f in (1.0, 0.5, 0.0):
    strength = np.ones(6)
    strength[2] = np.sqrt(f)
    H = np.zeros((11, 11))
    H[5:, 5:] = -donor_depth * np.eye(6)
    H[:5, 5:] = hop * angular * strength
    H[5:, :5] = H[:5, 5:].T
    vals, vecs = np.linalg.eigh(H)
    z2_shift.append(vals[np.argmax(vecs[0]**2 * (vals > -1))] / e_sigma)
    assert abs(z2_shift[-1] - (2 + f)) < 0.03 * (2 + f)

# Crossing, barrier bracket and curvature of the lower surface
x_c = brentq(lambda x: v_lf(x) - v_ct(x), 0.0, 1.0)
E_x, W_c = v_ct(x_c), coupling(x_c)
path = np.linspace(0, 3, 6001)


def lower_by_diagonalization(points, lam):
    mats = np.empty((len(points), 2, 2))
    mats[:, 0, 0], mats[:, 1, 1] = v_ct(points), v_lf(points)
    mats[:, 0, 1] = mats[:, 1, 0] = coupling(points, lam)
    return np.linalg.eigvalsh(mats)[:, 0]


for lam in (0.1, 0.25, 0.5, 1.0, 1.5):
    surface = lower_by_diagonalization(path, lam)
    assert np.allclose(surface, lower(path, lam), atol=1e-10)
    top = surface[path >= d_CT].max()
    assert E_x - coupling(x_c, lam) - 1e-5 <= top <= E_x + 1e-5


def downhill(lam):
    return np.all(np.diff(lower_by_diagonalization(path, lam)) < 0)


assert downhill(lam0) and not downhill(0.05)
lo, hi = 0.05, lam0
for _ in range(25):
    mid = (lo + hi) / 2
    lo, hi = (lo, mid) if downhill(mid) else (mid, hi)
lam_open = hi

h = 1e-3
curv_num = np.dot([1, -2, 1], lower_by_diagonalization(
    np.array([-h, 0, h]), lam0)) / h**2
g = np.exp(a_CT * d_CT)
curv_ct = k_bond * (2 * g**2 - g)
curv = curv_ct - 2 * lam0**2 / (E_LF - E_CT)
assert abs(curv_num / curv - 1) < 2e-3

# Derivative coupling at the crossing, from eigenvectors and from slopes
slope_ct = (v_ct(x_c + 1e-5) - v_ct(x_c - 1e-5)) / 2e-5
slope_lf = -beta * B_LF * np.exp(-beta * x_c)
slope_gap = abs(slope_ct - slope_lf)


def states(x):
    return np.linalg.eigh([[v_ct(x), coupling(x)],
                           [coupling(x), v_lf(x)]])[1]


left, right = states(x_c - 1e-4), states(x_c + 1e-4)
deriv_num = abs(left[:, 1] @ right[:, 0]) / 2e-4
deriv = slope_gap / (4 * W_c)
assert abs(deriv_num / deriv - 1) < 1e-3
speed_c = np.sqrt(2 * (E_CT - lower(x_c)) / mu)
mix_ratio = HBAR * speed_c * deriv / (2 * W_c)


def classical_time(x_stop):
    def integrand(s):
        return 2 * s * np.sqrt(mu / (2 * (E_CT - lower(s * s))))
    return quad(integrand, 0, np.sqrt(x_stop), limit=200)[0]


t_cross, t_free = classical_time(x_c), classical_time(x_free)

# Two-state wave packet, split-operator propagation
n_grid, x_min, length = 1024, -0.8, 8.0
xg = x_min + length / n_grid * np.arange(n_grid)
wave_k = 2 * np.pi * np.fft.fftfreq(n_grid, length / n_grid)
kinetic = np.exp(-1j * HBAR * wave_k**2 * dt / (2 * mu))


def propagate(ct, lf, w):
    mean, half = (ct + lf) / 2, (ct - lf) / 2
    root = np.sqrt(half**2 + w**2 + 1e-24)
    ang = root * dt / (2 * HBAR)
    phase = np.exp(-1j * mean * dt / (2 * HBAR))
    u11 = phase * (np.cos(ang) - 1j * np.sin(ang) * half / root)
    u22 = phase * (np.cos(ang) + 1j * np.sin(ang) * half / root)
    u12 = -1j * phase * np.sin(ang) * w / root
    psi = np.zeros((2, n_grid), complex)
    psi[0] = np.exp(-xg**2 / (4 * width**2))
    psi /= np.linalg.norm(psi)
    free, in_lf, upper = [0.0], [0.0], []
    for _ in range(int(round(t_end / dt))):
        psi = np.array([u11 * psi[0] + u12 * psi[1],
                        u12 * psi[0] + u22 * psi[1]])
        psi = np.fft.ifft(kinetic * np.fft.fft(psi, axis=1), axis=1)
        psi = np.array([u11 * psi[0] + u12 * psi[1],
                        u12 * psi[0] + u22 * psi[1]])
        dens = np.abs(psi)**2
        free.append(dens[:, xg > x_free].sum())
        in_lf.append(dens[1].sum())
        cross = 2 * w * np.real(psi[0].conj() * psi[1])
        upper.append(0.5 * np.sum(dens[0] + dens[1] + (
            half * (dens[0] - dens[1]) + cross) / root))
    assert abs(dens.sum() - 1) < 1e-8
    assert dens[:, -20:].sum() < 1e-4
    return np.array(free), np.array(in_lf), np.array(upper)


free, in_lf, upper = propagate(v_ct(xg), v_lf(xg), coupling(xg))
t_half_free = dt * np.argmax(free >= 0.5)
t_half_lf = dt * np.argmax(in_lf >= 0.5)
assert free[-1] > 0.9
assert abs(t_half_free / t_free - 1) < 0.2
assert upper.max() < 0.1

# Short-time growth of the LF population
t_short = 0.5
w_rms = lam0 * width * (1 + 4 * width**2 / ell**2)**-0.75
p_short = (w_rms * t_short / HBAR)**2
p_short_num = in_lf[int(round(t_short / dt))]
assert abs(p_short_num / p_short - 1) < 0.03

# Independent propagation: diagonalization on another grid
n_box, dx = 400, 0.01
xb = -0.8 + dx * np.arange(n_box)
diff = np.subtract.outer(np.arange(n_box), np.arange(n_box))
safe = np.where(diff == 0, 1, diff)
T = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
T *= (-1.0)**np.abs(diff) * HBAR**2 / (2 * mu * dx**2)
H = np.block([[T + np.diag(v_ct(xb)), np.diag(coupling(xb))],
              [np.diag(coupling(xb)), T + np.diag(v_lf(xb))]])
vals, vecs = np.linalg.eigh(H)
start = np.concatenate([np.exp(-xb**2 / (4 * width**2)), np.zeros(n_box)])
start /= np.linalg.norm(start)
t_check = 60.0
final = vecs @ (np.exp(-1j * vals * t_check / HBAR) * (vecs.T @ start))
lf_check = np.sum(np.abs(final[n_box:])**2)
lf_split = in_lf[int(round(t_check / dt))]
assert abs(lf_check - lf_split) < 3e-3

# Coupling scan and causal controls
yields = {lam0: free[-1]}
for lam in (0.0, 0.25, 0.5):
    yields[lam] = propagate(v_ct(xg), v_lf(xg), coupling(xg, lam))[0][-1]
assert yields[0.0] < 1e-6 and yields[0.25] < yields[lam0]
raise_lf = 0.8
high = propagate(v_ct(xg), v_lf(xg) + raise_lf, coupling(xg))[0][-1]
x_high = brentq(lambda x: v_lf(x) + raise_lf - v_ct(x), 0, 1.5)
E_high = v_ct(x_high)
assert high < 0.1
beta_steep = 4.0
B_steep = (E_x - A_LF) * np.exp(beta_steep * x_c)
lf_steep = A_LF + B_steep * np.exp(-beta_steep * xg)
steep = propagate(v_ct(xg), lf_steep, coupling(xg))[0][-1]
assert steep > 0.8

# Neglected effects
drop = 5 * relax
relaxed = propagate(v_ct(xg) - drop, v_lf(xg), coupling(xg))[0][-1]
assert relaxed > 0.5
kT = const.k * 300 / const.e
quanta = 1 / np.expm1(HBAR * omega / kT)
so, st_gap = 0.03, 0.3
triplet = so**2 / (so**2 + (st_gap / 2)**2)
vals, vecs = np.linalg.eigh([[0, so], [so, st_gap]])
times = np.linspace(0, 100, 5001)
amp = np.exp(-1j * np.outer(times, vals) / HBAR) @ (vecs[0] * vecs[1])
assert abs(np.max(np.abs(amp)**2) - triplet) < 1e-4
freq = E_CT * const.e / const.hbar
damping = const.e**2 * freq**2 / (
    6 * np.pi * const.epsilon_0 * const.m_e * const.c**3)
tau_rad = 1e9 / damping
wavelength = const.h * const.c / (E_CT * const.e) * 1e9

print(f"Vertical CT energy: {E_CT:.2f} eV = {wavelength:.1f} nm")
print(f"Vertical LF energy: {E_LF:.2f} eV; LF products: {A_LF:.2f} eV")
print(f"LF amplitude B: {B_LF:.2f} eV; beta: {beta:.1f} 1/angstrom")
print(f"CT force constant: {k_bond:.1f} eV/angstrom^2")
print(f"CT depth D: {D_CT:.2f} eV; displacement d: {d_CT:.2f} angstrom")
print(f"CT Morse a: {a_CT:.3f} 1/angstrom; floor: {floor_CT:.3f} eV")
print(f"Coupling slope: {lam0:.2f} eV/angstrom; range: {ell:.2f} angstrom")
print(f"Reduced mass: {mu_u:.2f} u")
print(f"Cr-C period: {period:.1f} fs; quantum: {HBAR*omega:.4f} eV")
print(f"Ground-state width: {width:.4f} angstrom")
for name in ("Oh", "D4h", "C4v"):
    shared = ", ".join(str(int(round(v))) for v in common[name])
    print(f"Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g {name}: {shared}")
print("d(z2) shift/e_sigma at f=1, 0.5, 0: "
      + ", ".join(f"{v:.3f}" for v in z2_shift))
print(f"Crossing: x = {x_c:.4f} angstrom, energy {E_x:.4f} eV")
print(f"Coupling at crossing: {W_c:.4f} eV")
print(f"Lower surface at crossing: {lower(x_c):.4f} eV")
print(f"Smallest slope for downhill path: {lam_open:.3f} eV/angstrom")
print(f"Curvature at x=0, CT: {curv_ct:.2f} eV/angstrom^2")
print(f"Curvature at x=0, lower surface: {curv:.2f} eV/angstrom^2")
print(f"Slope difference at crossing: {slope_gap:.3f} eV/angstrom")
print(f"Speed at crossing: {speed_c:.5f} angstrom/fs")
print(f"Derivative coupling: {deriv:.3f} 1/angstrom")
print(f"Nonadiabatic ratio: {mix_ratio:.4f}")
print(f"Largest upper-surface population: {upper.max():.4f}")
print(f"LF population at {t_short} fs, formula: {p_short:.6f}")
print(f"LF population at {t_short} fs, packet: {p_short_num:.6f}")
print(f"Classical time to crossing: {t_cross:.1f} fs")
print(f"LF population reaches one half: {t_half_lf:.1f} fs")
print(f"Classical time to x={x_free:.1f} angstrom: {t_free:.1f} fs")
print(f"Half of packet beyond {x_free:.1f} angstrom: {t_half_free:.1f} fs")
print(f"LF population at {t_check:.0f} fs, split: {lf_split:.5f}")
print(f"LF population at {t_check:.0f} fs, diagonalized: {lf_check:.5f}")
for lam in sorted(yields):
    print(f"Yield at {t_end:.0f} fs, slope {lam:.2f} eV/angstrom: "
          f"{yields[lam]:.4f}")
print(f"LF raised by {raise_lf:.1f} eV: crossing {E_high:.3f} eV, "
      f"yield {high:.4f}")
print(f"Steep LF beta: {beta_steep:.1f} 1/angstrom; "
      f"vertical LF {A_LF+B_steep:.3f} eV")
print(f"Steep LF, same crossing: yield {steep:.4f}")
print(f"Five-bond relaxation, CT only: {drop:.3f} eV; yield {relaxed:.4f}")
print(f"Thermal quanta at 300 K: {quanta:.3f}; kT: {kT:.4f} eV")
print(f"Rough spin-orbit coupling: {so:.2f} eV; gap: {st_gap:.2f} eV")
print(f"Largest triplet population: {triplet:.4f}")
print(f"Classical radiative lifetime: {tau_rad:.2f} ns")
print(f"Dissociation/radiative time: {t_half_free*1e-6/tau_rad:.2e}")
print("tests ok")
```

Printed output:

```
Vertical CT energy: 4.40 eV = 281.8 nm
Vertical LF energy: 4.90 eV; LF products: 3.50 eV
LF amplitude B: 1.40 eV; beta: 2.0 1/angstrom
CT force constant: 13.0 eV/angstrom^2
CT depth D: 1.50 eV; displacement d: 0.08 angstrom
CT Morse a: 2.082 1/angstrom; floor: 4.351 eV
Coupling slope: 1.00 eV/angstrom; range: 0.50 angstrom
Reduced mass: 24.44 u
Cr-C period: 87.7 fs; quantum: 0.0471 eV
Ground-state width: 0.0426 angstrom
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g Oh: 0, 0, 0, 0
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g D4h: 0, 0, 0, 0
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g C4v: 1, 1, 1, 1
d(z2) shift/e_sigma at f=1, 0.5, 0: 2.978, 2.485, 1.990
Crossing: x = 0.2049 angstrom, energy 4.4293 eV
Coupling at crossing: 0.1732 eV
Lower surface at crossing: 4.2561 eV
Smallest slope for downhill path: 0.637 eV/angstrom
Curvature at x=0, CT: 20.92 eV/angstrom^2
Curvature at x=0, lower surface: 16.92 eV/angstrom^2
Slope difference at crossing: 2.961 eV/angstrom
Speed at crossing: 0.01066 angstrom/fs
Derivative coupling: 4.274 1/angstrom
Nonadiabatic ratio: 0.0865
Largest upper-surface population: 0.0230
LF population at 0.5 fs, formula: 0.001002
LF population at 0.5 fs, packet: 0.000988
Classical time to crossing: 33.3 fs
LF population reaches one half: 32.9 fs
Classical time to x=1.0 angstrom: 77.0 fs
Half of packet beyond 1.0 angstrom: 74.2 fs
LF population at 60 fs, split: 0.96643
LF population at 60 fs, diagonalized: 0.96642
Yield at 200 fs, slope 0.00 eV/angstrom: 0.0000
Yield at 200 fs, slope 0.25 eV/angstrom: 0.6396
Yield at 200 fs, slope 0.50 eV/angstrom: 0.9394
Yield at 200 fs, slope 1.00 eV/angstrom: 0.9932
LF raised by 0.8 eV: crossing 4.833 eV, yield 0.0061
Steep LF beta: 4.0 1/angstrom; vertical LF 5.609 eV
Steep LF, same crossing: yield 0.9986
Five-bond relaxation, CT only: 0.246 eV; yield 0.9729
Thermal quanta at 300 K: 0.192; kT: 0.0259 eV
Rough spin-orbit coupling: 0.03 eV; gap: 0.30 eV
Largest triplet population: 0.0385
Classical radiative lifetime: 3.57 ns
Dissociation/radiative time: 2.08e-05
tests ok
```
